# Vacant-Pair Probability and Dissociative Sticking in a Half-Filled Repulsive Row: a numerical check

```python
"""
Result under test: in an infinite row of sites with repulsion w between
occupied nearest neighbours, in equilibrium at temperature T and coverage 1/2,
the probability that a neighbouring pair of sites is vacant is
    P00 = 1 / [2 (1 + exp(w / 2kT))].
Sticking of a molecule that needs such a pair is S = s0 * P00, with s0 the
dissociation probability on a vacant pair.
P11, P01: probabilities of an occupied pair and of a vacant-occupied pair.
Names ending in _kt are energies divided by kT.
"""
import numpy as np
from scipy import constants as const


def vacant_pair_formula(w_kt):
    return 1.0 / (2.0 * (1.0 + np.exp(w_kt / 2.0)))


def enumerate_ring(sites, w_kt, second_kt=0.0, flank_factor=1.0):
    """Sum over all 2**sites states of a ring, chemical potential w + second."""
    occ = ((np.arange(2**sites)[:, None] >> np.arange(sites)) & 1).astype(np.int8)
    right = np.roll(occ, -1, axis=1)
    second = np.roll(occ, -2, axis=1)
    left = np.roll(occ, 1, axis=1)
    log_weight = (-w_kt * (occ * right).sum(axis=1)
                  - second_kt * (occ * second).sum(axis=1)
                  + (w_kt + second_kt) * occ.sum(axis=1))
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    vacant_pair = (1 - occ) * (1 - right)
    p00 = weight @ vacant_pair.mean(axis=1)
    factors = np.array([1.0, flank_factor, flank_factor**2])[left + second]
    return {
        "coverage": weight @ occ.mean(axis=1),
        "p00": p00,
        "p11": weight @ (occ * right).mean(axis=1),
        "p01": weight @ ((1 - occ) * right).mean(axis=1),
        "flank": weight @ (vacant_pair * factors).mean(axis=1) / p00,
    }


def fixed_number_sum(start, sites, atoms, boltzmann):
    """Partition sum of a ring with given atom number and given first sites."""
    vac = np.zeros(atoms + 1)
    occ = np.zeros(atoms + 1)
    (occ if start[-1] else vac)[sum(start)] = 1.0
    for _ in range(sites - len(start)):
        new_occ = np.zeros(atoms + 1)
        new_occ[1:] = vac[:-1] + boltzmann * occ[:-1]
        vac, occ = vac + occ, new_occ
    return vac[atoms] + (boltzmann if start[0] else 1.0) * occ[atoms]


def fixed_number_p00(sites, w_kt):
    b = np.exp(-w_kt)
    total = sum(fixed_number_sum((s,), sites, sites // 2, b) for s in (0, 1))
    return fixed_number_sum((0, 0), sites, sites // 2, b) / total


def coupled_rows_p00(rows, w_kt, opposite_kt, diagonal_kt):
    """Half-filled infinite rows, periodic across; occupations minus 1/2."""
    s = ((np.arange(2**rows)[:, None] >> np.arange(rows)) & 1) - 0.5
    along = s @ s.T
    slanted = s @ (np.roll(s, 1, axis=1) + np.roll(s, -1, axis=1)).T
    across = (s * np.roll(s, 1, axis=1)).sum(axis=1)
    matrix = np.exp(-(w_kt * along + diagonal_kt * slanted
                      + opposite_kt * (across[:, None] + across[None, :]) / 2))
    values, vectors = np.linalg.eigh(matrix)
    psi = vectors[:, -1]
    vacant = s[:, 0] < 0
    part = psi[vacant] @ matrix[np.ix_(vacant, vacant)] @ psi[vacant]
    return part / values[-1]


def random_filling_p00(sites, seed):
    """Irreversible random pair filling without hops, stopped at coverage 1/2."""
    order = np.random.default_rng(seed).permutation(sites).tolist()
    filled = [0] * sites
    atoms = 0
    for i in order:
        j = (i + 1) % sites
        if not filled[i] and not filled[j]:
            filled[i] = filled[j] = 1
            atoms += 2
            if atoms >= sites // 2:
                break
    state = np.array(filled)
    return np.mean((1 - state) * (1 - np.roll(state, -1))), state.mean()


# Inputs of the example
w = 0.08                  # eV
T_surface = 500.0         # K
T_gas = 300.0             # K
pressure = 1.0e-8         # Torr
spacing = 0.40            # nm, along a row
row_distance = 0.80       # nm
s0 = 1.0
chlorine_mass = 35.45     # atomic mass units
flank_barrier = 0.02      # eV per occupied flank
attempt = 1.0e13          # 1/s
hop_barrier = 0.50        # eV
desorption_barrier = 2.0  # eV, isolated adjacent pair

k_ev = const.k / const.e
kT = k_ev * T_surface
w_kt = w / kT
p00 = vacant_pair_formula(w_kt)

# Definition against formula, for several strengths of repulsion
ring_sites = 18
for strength in (0.0, 1.0, w_kt, 3.0):
    ring = enumerate_ring(ring_sites, strength)
    tolerance = np.tanh(strength / 4)**(ring_sites - 1) + 1e-12  # ring closure
    assert abs(ring["coverage"] - 0.5) < 1e-10
    assert abs(ring["p00"] - vacant_pair_formula(strength)) < tolerance

# Pair relation and flanks of a vacant pair
q = np.exp(-flank_barrier / kT)
ring = enumerate_ring(ring_sites, w_kt, flank_factor=q)
pair_ratio = ring["p00"] * ring["p11"] / ring["p01"]**2
assert abs(pair_ratio - np.exp(-w_kt)) < 2e-5
flank_occupied = 1 - 2 * p00
flank_reduction = (1 - flank_occupied + flank_occupied * q)**2
assert abs(ring["flank"] - flank_reduction) < 2e-5

# Fixed atom number: the correction must fall as 1/N and extrapolate away
fixed_400 = fixed_number_p00(400, w_kt)
fixed_800 = fixed_number_p00(800, w_kt)
fixed_limit = 2 * fixed_800 - fixed_400
assert abs((fixed_400 - p00) / (fixed_800 - p00) - 2) < 0.05
assert abs(fixed_limit - p00) < 1e-5

# Second neighbours along the row, inverse-cube decay
second_kt = w_kt / 8
second_16 = enumerate_ring(16, w_kt, second_kt)["p00"]
second_ring = enumerate_ring(18, w_kt, second_kt)
second_18 = second_ring["p00"]
assert abs(second_ring["coverage"] - 0.5) < 1e-10
assert abs(second_18 - second_16) < 1e-4
assert second_18 > p00

# Coupling between rows, inverse-cube decay
opposite = w * (spacing / row_distance)**3
diagonal = w * (spacing / np.hypot(spacing, row_distance))**3
assert abs(coupled_rows_p00(4, w_kt, 0.0, 0.0) - p00) < 1e-10
rows_6 = coupled_rows_p00(6, w_kt, opposite / kT, diagonal / kT)
rows_8 = coupled_rows_p00(8, w_kt, opposite / kT, diagonal / kT)
assert abs(rows_8 - rows_6) < 1e-3

# No hops at all: simulation against the solution of the string equations
frozen_formula = 0.5 * (1 + 0.5 * np.log(0.5))
frozen_simulated, frozen_coverage = random_filling_p00(400000, 7)
assert abs(frozen_coverage - 0.5) < 1e-4
assert abs(frozen_simulated - frozen_formula) < 0.003  # sampling noise

# Flux and rates
mass = 2 * chlorine_mass * const.atomic_mass
flux = pressure * const.torr / np.sqrt(2 * np.pi * mass * const.k * T_gas)
flux_nm = flux * 1e-18
area = spacing * row_distance
hits = flux_nm * area
uptake = 2 * s0 * hits * p00
slow_hop = attempt * np.exp(-(hop_barrier + w) / kT)
desorption = 2 * p00 * attempt * np.exp(-(desorption_barrier - 2 * w) / kT)
assert slow_hop > 1e6 * hits
assert desorption < 0.1 * uptake

print(f"Neighbour repulsion w: {w:.2f} eV")
print(f"Surface temperature: {T_surface:.0f} K")
print(f"Gas temperature: {T_gas:.0f} K")
print(f"Cl2 pressure: {pressure:.1e} Torr")
print(f"Cl atomic mass: {chlorine_mass:.2f} u")
print(f"Site spacing: {spacing:.2f} nm")
print(f"Row distance: {row_distance:.2f} nm")
print(f"Dissociation probability on a vacant pair s0: {s0:.1f}")
print(f"kT at the surface: {kT:.5f} eV")
print(f"w/2kT: {w_kt / 2:.4f}")
print(f"exp(w/2kT): {np.exp(w_kt / 2):.4f}")
print(f"P00 from the formula: {p00:.5f}")
print(f"P01 = 1/2 - P00: {0.5 - p00:.5f}")
print(f"P00 by enumeration, ring of 18 sites: {ring['p00']:.5f}")
print(f"P00 P11/P01^2 by enumeration: {pair_ratio:.5f}")
print(f"exp(-w/kT): {np.exp(-w_kt):.5f}")
print(f"P00 at fixed atom number, 400 sites: {fixed_400:.6f}")
print(f"P00 at fixed atom number, 800 sites: {fixed_800:.6f}")
print(f"P00 at fixed atom number, extrapolated: {fixed_limit:.6f}")
print(f"P00 without repulsion: {vacant_pair_formula(0.0):.4f}")
print(f"P00 relative to random mixing: {p00 / vacant_pair_formula(0.0):.4f}")
for temperature in (300.0, 400.0, 600.0, 800.0):
    value = vacant_pair_formula(w / (k_ev * temperature))
    print(f"P00 at {temperature:.0f} K: {value:.4f}")
print(f"Sticking probability S: {s0 * p00:.4f}")
print(f"Cl2 flux: {flux_nm:.4e} per nm^2 per s")
print(f"Area per site: {area:.3f} nm^2")
print(f"Cl2 impacts per site: {hits:.4e} 1/s")
print(f"Coverage uptake rate at half filling: {uptake:.4e} 1/s")
print(f"Second-neighbour repulsion in the row: {w / 8:.4f} eV")
print(f"P00 with second neighbours, 18 sites: {second_18:.5f}")
print(f"Shift from 16 to 18 sites: {second_18 - second_16:.1e}")
print(f"Relative change by second neighbours: {100 * (second_18 / p00 - 1):.2f} %")
print(f"Repulsion of opposite sites in adjacent rows: {opposite:.4f} eV")
print(f"Repulsion of diagonal sites in adjacent rows: {diagonal:.4f} eV")
print(f"P00 with coupled rows, 8 rows: {rows_8:.5f}")
print(f"Shift from 6 to 8 rows: {rows_8 - rows_6:.1e}")
print(f"Relative change by row coupling: {100 * (rows_8 / p00 - 1):.2f} %")
print(f"Barrier increase per occupied flank: {flank_barrier:.2f} eV")
print(f"Rate factor q per occupied flank: {q:.4f}")
print(f"Probability that a flank is occupied: {flank_occupied:.4f}")
print(f"Mean dissociation rate factor from flanks, formula: {flank_reduction:.4f}")
print(f"Mean dissociation rate factor from flanks, enumeration: {ring['flank']:.4f}")
print(f"Product of S and mean flank rate factor: {s0 * p00 * flank_reduction:.4f}")
print(f"P00 without hops, formula: {frozen_formula:.4f}")
print(f"P00 without hops, simulation: {frozen_simulated:.4f}")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Hop barrier without repulsion: {hop_barrier:.2f} eV")
print(f"Hop rate with barrier raised by w: {slow_hop:.2e} 1/s")
print(f"Hops per Cl2 impact on a site: {slow_hop / hits:.1e}")
print(f"Desorption barrier, isolated pair: {desorption_barrier:.1f} eV")
print(f"Upper bound of coverage loss by desorption: {desorption:.1e} 1/s")
print(f"Desorption bound relative to uptake: {desorption / uptake:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Neighbour repulsion w: 0.08 eV
Surface temperature: 500 K
Gas temperature: 300 K
Cl2 pressure: 1.0e-08 Torr
Cl atomic mass: 35.45 u
Site spacing: 0.40 nm
Row distance: 0.80 nm
Dissociation probability on a vacant pair s0: 1.0
kT at the surface: 0.04309 eV
w/2kT: 0.9284
exp(w/2kT): 2.5304
P00 from the formula: 0.14163
P01 = 1/2 - P00: 0.35837
P00 by enumeration, ring of 18 sites: 0.14163
P00 P11/P01^2 by enumeration: 0.15618
exp(-w/kT): 0.15618
P00 at fixed atom number, 400 sites: 0.141002
P00 at fixed atom number, 800 sites: 0.141316
P00 at fixed atom number, extrapolated: 0.141629
P00 without repulsion: 0.2500
P00 relative to random mixing: 0.5665
P00 at 300 K: 0.0877
P00 at 400 K: 0.1193
P00 at 600 K: 0.1578
P00 at 800 K: 0.1794
Sticking probability S: 0.1416
Cl2 flux: 2.4086e-02 per nm^2 per s
Area per site: 0.320 nm^2
Cl2 impacts per site: 7.7075e-03 1/s
Coverage uptake rate at half filling: 2.1832e-03 1/s
Second-neighbour repulsion in the row: 0.0100 eV
P00 with second neighbours, 18 sites: 0.15157
Shift from 16 to 18 sites: -6.7e-11
Relative change by second neighbours: 7.02 %
Repulsion of opposite sites in adjacent rows: 0.0100 eV
Repulsion of diagonal sites in adjacent rows: 0.0072 eV
P00 with coupled rows, 8 rows: 0.14211
Shift from 6 to 8 rows: -2.9e-09
Relative change by row coupling: 0.34 %
Barrier increase per occupied flank: 0.02 eV
Rate factor q per occupied flank: 0.6286
Probability that a flank is occupied: 0.7167
Mean dissociation rate factor from flanks, formula: 0.5385
Mean dissociation rate factor from flanks, enumeration: 0.5385
Product of S and mean flank rate factor: 0.0763
P00 without hops, formula: 0.3267
P00 without hops, simulation: 0.3265
Attempt frequency: 1.0e+13 1/s
Hop barrier without repulsion: 0.50 eV
Hop rate with barrier raised by w: 1.43e+07 1/s
Hops per Cl2 impact on a site: 1.8e+09
Desorption barrier, isolated pair: 2.0 eV
Upper bound of coverage loss by desorption: 8.1e-07 1/s
Desorption bound relative to uptake: 3.7e-04
ALL CHECKS PASSED
```
